\section{Short-range failure of the RPA: cusp and negative pair density}

Consider the ground state of a uniform, isotropic, spin-unpolarized electron gas of density $n$ in a neutralizing background. We use Hartree atomic units, so lengths are in units of the Bohr radius $a_0$, and write
\begin{equation}
n=\frac{3}{4\pi r_s^3},\qquad k_F=(3\pi^2n)^{1/3}=\frac{1}{\alpha r_s},\qquad \alpha=\Big(\frac{4}{9\pi}\Big)^{1/3}.
\end{equation}
The interaction is $\lambda v(q)$ with $v=4\pi/q^2$, and $\lambda=1$ wherever $\lambda$ is not shown. Perturbation theory starts from the unpolarized Fermi sea. The pair-distribution functions are defined by
\begin{equation}\label{eq:gdef}
\Big(\frac n2\Big)^2 g_{\sigma\sigma'}(r)=\big\langle\psi^\dagger_\sigma(0)\,\psi^\dagger_{\sigma'}(\mathbf r)\,\psi_{\sigma'}(\mathbf r)\,\psi_\sigma(0)\big\rangle,\qquad g=\tfrac12\,(g_{\uparrow\uparrow}+g_{\uparrow\downarrow}),
\end{equation}
so each of them tends to $1$ at large $r$. They refer to the stated coupling and are not averaged over $\lambda$. We call $g(0)$ the on-top value, and $g'(0)$ denotes the radial derivative at $r\to0^+$.

At zero temperature the fluctuation--dissipation theorem ties these functions to the spin-resolved density response at imaginary frequency:
\begin{equation}\label{eq:fdtspin}
\delta_{\sigma\sigma'}+\frac n2\int d^3r\,[g_{\sigma\sigma'}(r)-1]\,e^{-i\mathbf q\cdot\mathbf r}=-\frac{2}{\pi n}\int_0^\infty d\omega\,\chi_{\sigma\sigma'}(q,i\omega).
\end{equation}
Half the sum over both spins gives the static structure factor in terms of $\chi=\sum_{\sigma\sigma'}\chi_{\sigma\sigma'}$:
\begin{equation}\label{eq:fdt}
S(q)=1+n\int d^3r\,[g(r)-1]\,e^{-i\mathbf q\cdot\mathbf r}=-\frac{1}{\pi n}\int_0^\infty d\omega\,\chi(q,i\omega).
\end{equation}
The pair functions of the random-phase approximation (RPA) are defined by inserting the RPA response into these two relations.

\subsection*{Problem 1. Conditions obeyed by the interacting gas}

(a) Show that $g_{\sigma\sigma'}(r)\ge0$ and $g_{\uparrow\uparrow}(0)=0$. (b) Assume that the wave function has the expansion $\Psi=\Psi_0+\Psi_1r+\mathbf b\cdot\mathbf r+O(r^2)$ in the separation $\mathbf r$ of two electrons, and relate $g'(0)$ to $g(0)$. (c) Assume that $\phi(r)=r[g(r)-1]$ and its first three derivatives are integrable on $r>0$, and find $S(q)$ at large $q$.

\paragraph{Solution.}
(a) The expectation value in \eqref{eq:gdef} is the squared norm of the state $\psi_{\sigma'}(\mathbf r)\psi_\sigma(0)|\Psi\rangle$, so it cannot be negative. For equal spins and $\mathbf r=0$ this state vanishes, because the square of a fermion field operator is zero.

(b) Hold the centre of mass of the pair and all other coordinates fixed. The reduced mass is $1/2$, so the relative motion is governed by $-\nabla^2+\lambda/r$, together with terms that stay finite as $r\to0$. Since $\nabla^2r=2/r$, the Schr\"odinger equation contains the singular term $(-2\Psi_1+\lambda\Psi_0)/r$. It must vanish, whence $\Psi_1=\lambda\Psi_0/2$. The term $\mathbf b\cdot\mathbf r$ drops out of the angular average of $|\Psi|^2$ at linear order, leaving $|\Psi_0|^2(1+\lambda r)+O(r^2)$. Integration over the remaining coordinates gives Kimball's cusp condition,
\begin{equation}\label{eq:cusp}
g'_{\sigma\sigma'}(0)=\lambda\,g_{\sigma\sigma'}(0),\qquad g'(0)=\lambda\,g(0).
\end{equation}
For parallel spins both the value and the slope are therefore zero.

(c) The angular integration in \eqref{eq:fdt} and three integrations by parts give
\begin{equation}
S(q)-1=\frac{4\pi n}{q}\int_0^\infty\phi(r)\sin qr\,dr=\frac{4\pi n}{q}\Big[\frac{\phi(0)}{q}-\frac{\phi''(0)}{q^3}+o(q^{-3})\Big],
\end{equation}
where the remainder is estimated with the Riemann--Lebesgue lemma. Here $\phi(0)=0$ and $\phi''(0)=2g'(0)$, so
\begin{equation}\label{eq:tail}
S(q)-1\simeq-\frac{8\pi n\,g'(0)}{q^4}=-\frac{8\pi n\lambda\,g(0)}{q^4}\qquad(q\to\infty).
\end{equation}
The coefficient of the $q^{-4}$ tail measures the slope of $g$ at contact, and through the cusp condition it measures the on-top value.

\subsection*{Problem 2. The non-interacting gas}

Find the pair functions at $\lambda=0$. Write the Lindhard function
\begin{equation}
\chi_0(q,i\omega)=-4\int_{k<k_F}\frac{d^3k}{(2\pi)^3}\,\frac{\Delta}{\omega^2+\Delta^2},\qquad \Delta=\mathbf k\cdot\mathbf q+\frac{q^2}{2},
\end{equation}
in the variables $z=q/2k_F$ and $u=\omega/qk_F$. Determine its sign, and show that $S_0=1$ for $z>1$.

\paragraph{Solution.}
Wick's theorem applied to \eqref{eq:gdef} gives, with $x=k_Fr$,
\begin{equation}\label{eq:g0}
g^0_{\uparrow\downarrow}=1,\qquad g^0_{\uparrow\uparrow}=1-\Big[\frac{3(\sin x-x\cos x)}{x^3}\Big]^2=\frac{x^2}{5}+O(x^4).
\end{equation}
Thus $g^0(0)=1/2$, and both functions have zero slope at contact.

Let $sk_F$ be the component of $\mathbf k$ along $\mathbf q$. Then $\Delta=qk_F(z+s)$, and the slice of the Fermi sphere at fixed $s$ has area $\pi k_F^2(1-s^2)$. Hence $\chi_0=-(k_F/\pi^2)f$ with
\begin{equation}\label{eq:fint}
f(z,u)=\frac{1}{4z}\int_{-1}^{1}ds\,(1-s^2)\,\frac{z+s}{(z+s)^2+u^2}.
\end{equation}
Carrying out the integral gives
\begin{equation}\label{eq:fclosed}
f=\frac12+\frac{1-z^2+u^2}{8z}\ln\frac{(1+z)^2+u^2}{(1-z)^2+u^2}-\frac u2\Big[\arctan\frac{1+z}{u}+\arctan\frac{1-z}{u}\Big].
\end{equation}
In the integral for $\chi_0$, the states with $|\mathbf k+\mathbf q|<k_F$ cancel in pairs under $\mathbf k\to-\mathbf k-\mathbf q$, which reverses the sign of $\Delta$. All remaining states have $\Delta>0$. Therefore $\chi_0<0$ and $f>0$.

With $d\omega=2k_F^2z\,du$ and $n=k_F^3/3\pi^2$, equation \eqref{eq:fdt} becomes
\begin{equation}\label{eq:S0}
S_0=\frac{6z}{\pi}\int_0^\infty f\,du .
\end{equation}
For $z>1$ every $z+s$ in \eqref{eq:fint} is positive, and the $u$ integral of the last factor is $\pi/2$. Since $\int_{-1}^1(1-s^2)\,ds=4/3$, it follows that $S_0=1$.

\subsection*{Problem 3. Spin structure and sign of the RPA correction}

The RPA couples the spin densities through the total induced Hartree potential:
\begin{equation}\label{eq:dyson}
\chi_{\sigma\sigma'}=\frac{\chi_0}{2}\,\delta_{\sigma\sigma'}+\frac{\chi_0}{2}\,v\sum_{\sigma''}\chi_{\sigma''\sigma'} .
\end{equation}
Show that it adds one and the same function $\Delta g(r)$ to $g^0_{\uparrow\uparrow}$ and to $g^0_{\uparrow\downarrow}$. Express $\Delta g$ as a double integral and find the sign of $\Delta g(0)$.

\paragraph{Solution.}
Summing \eqref{eq:dyson} over $\sigma$ gives $\sum_\sigma\chi_{\sigma\sigma'}=\tfrac12\chi_0/(1-v\chi_0)$. Substituting this back,
\begin{equation}\label{eq:chispin}
\chi_{\sigma\sigma'}=\frac{\chi_0}{2}\,\delta_{\sigma\sigma'}+\frac14\,\frac{v\chi_0^2}{1-v\chi_0}.
\end{equation}
The second term carries no spin index. By \eqref{eq:fdtspin},
\begin{equation}\label{eq:split}
g^{\rm RPA}_{\sigma\sigma'}(r)=g^0_{\sigma\sigma'}(r)+\Delta g(r),\qquad g_{\rm RPA}(r)=g^0(r)+\Delta g(r).
\end{equation}
In the reduced variables,
\begin{equation}
-v\chi_0=\frac{\kappa f}{z^2},\qquad \kappa=\frac{1}{\pi k_F}=\frac{\alpha r_s}{\pi}.
\end{equation}
The total response is $\chi_0/(1-v\chi_0)$, so $S_{\rm RPA}$ follows from \eqref{eq:S0} on replacing $f$ by $f/(1+\kappa f/z^2)$. The change $\Delta S=S_{\rm RPA}-S_0$ is
\begin{equation}\label{eq:dS}
\Delta S=-\frac{6\kappa z}{\pi}\int_0^\infty du\,\frac{f^2}{z^2+\kappa f}.
\end{equation}
To invert the Fourier transform in \eqref{eq:fdt}, use $n^{-1}d^3q/(2\pi)^3\to12z^2dz$ and the angular average $\sin(qr)/qr$ of the plane wave:
\begin{equation}\label{eq:dg}
\Delta g(r)=-\frac{72\kappa}{\pi}\int_0^\infty dz\int_0^\infty du\,\frac{z^3f^2}{z^2+\kappa f}\,\frac{\sin(2k_Frz)}{2k_Frz}.
\end{equation}
At $r=0$ the integrand is positive because $f>0$. Since $g^0_{\uparrow\uparrow}(0)=0$,
\begin{equation}\label{eq:negative}
g^{\rm RPA}_{\uparrow\uparrow}(0)=\Delta g(0)<0\qquad\text{for every } r_s>0 .
\end{equation}
Exchange has already reduced the parallel-spin pair density at contact to zero. The RPA lowers it by the same amount as the antiparallel one, and so violates both conditions of Problem 1(a).

\subsection*{Problem 4. The tail of the structure factor and the RPA cusp}

Find $S_{\rm RPA}(q)$ at large $q$, including the first correction to the leading term. Deduce the slope of the RPA pair functions at contact and compare it with \eqref{eq:cusp}.

\paragraph{Solution.}
For real nonzero $A$ and $B$, partial fractions give
\begin{equation}
\int_0^\infty\frac{AB\,du}{(A^2+u^2)(B^2+u^2)}=\frac\pi2\,\frac{\operatorname{sgn}(AB)}{|A|+|B|}.
\end{equation}
Applying this to the square of \eqref{eq:fint},
\begin{equation}\label{eq:f2}
\int_0^\infty f^2du=\frac{\pi}{32z^2}\int_{-1}^1ds\int_{-1}^1ds'\,(1-s^2)(1-s'^2)\,\frac{\operatorname{sgn}[(z+s)(z+s')]}{|z+s|+|z+s'|}.
\end{equation}
For $z>1$ the last factor is $1/(2z+s+s')$, which we expand in powers of $(s+s')/2z$. The weight $1-s^2$ has integral $4/3$, mean zero and mean square $1/5$. The odd powers drop out, the mean of $(s+s')^2$ is $2/5$, and
\begin{equation}\label{eq:f2large}
\int_0^\infty f^2du=\frac{\pi}{36z^3}\Big[1+\frac{1}{10z^2}+O(z^{-4})\Big].
\end{equation}
Equation \eqref{eq:fint} also gives $f\le1/[3z(z-1)]$ for $z>1$. The ratio $\kappa f/z^2$ is therefore $O(z^{-4})$ uniformly in $u$, and the denominator in \eqref{eq:dS} may be replaced by $z^2$ to this relative order. With $S_0=1$ and $\kappa/6z^4=8\pi n/q^4$,
\begin{equation}\label{eq:rpatail}
S_{\rm RPA}(q)-1=-\frac{8\pi n}{q^4}\Big[1+\frac{2k_F^2}{5q^2}+O(q^{-4})\Big].
\end{equation}
Both displayed terms are of first order in the interaction. The ring diagrams of higher order begin at $q^{-8}$ and leave the leading coefficient unchanged.

To pass from the tail to the slope, note that $e^{-r}$ has the Fourier transform $8\pi/(q^2+1)^2$. The transform of $\Delta g(r)+e^{-r}$ is then $O(q^{-6})$. The Fourier integral for its gradient converges absolutely, so the gradient is continuous, and by isotropy it vanishes at the origin. Hence $\Delta g'(0)=1$. The functions \eqref{eq:g0} add no slope, and
\begin{equation}\label{eq:slope}
g'_{\rm RPA}(0)=\big(g^{\rm RPA}_{\uparrow\downarrow}\big)'(0)=\big(g^{\rm RPA}_{\uparrow\uparrow}\big)'(0)=1
\end{equation}
at every density. The cusp condition requires each slope to equal the corresponding on-top value. By \eqref{eq:split} and \eqref{eq:negative} these values lie below $1/2$, $1$ and $0$, respectively, so all three functions violate it. The RPA slope is the one that \eqref{eq:cusp} assigns to an on-top value of $1$, that is, to electrons that meet with neither an exchange hole nor a correlation hole.

\subsection*{Problem 5. The on-top value to first order}

Evaluate $\Delta g(0)$ to first order in $r_s$ in closed form.

\paragraph{Solution.}
The identity $z^3f^2/(z^2+\kappa f)=zf^2-\kappa zf^3/(z^2+\kappa f)$ splits \eqref{eq:dg} at $r=0$ into
\begin{equation}\label{eq:KM}
\Delta g(0)=-\frac{72\kappa}{\pi}\,\big[K-\kappa M(\kappa)\big],
\end{equation}
where
\begin{equation}\label{eq:KMdef}
K=\int_0^\infty\!dz\int_0^\infty\!du\,zf^2,\qquad M(\kappa)=\int_0^\infty\!dz\int_0^\infty\!du\,\frac{zf^3}{z^2+\kappa f}.
\end{equation}
The integrand of $\kappa M$ is bounded by $zf^2$ and tends to zero with $\kappa$. Provided $K$ is finite, dominated convergence gives $\kappa M\to0$, and $K$ determines the first order.

Insert \eqref{eq:f2} and fold the ranges of $s$ and $s'$ by writing $s=\pm a$, $s'=\pm b$:
\begin{equation}\label{eq:KW}
K=\frac{\pi}{32}\int_0^1da\int_0^1db\,(1-a^2)(1-b^2)\,W(a,b),\qquad W=\int_0^\infty\frac{dz}{z}\,T(z).
\end{equation}
Here $T$ is the sum of the last factor of \eqref{eq:f2} over the four sign choices. It is symmetric in $a$ and $b$, so take $a>b$ and put $P=a+b$, $D=a-b$. Then
\begin{equation}
T=\begin{cases}
\dfrac{1}{P+2z}+\dfrac{1}{P-2z}-\dfrac2P, & 0<z<b,\\[2ex]
\dfrac{1}{2z+P}+\dfrac{1}{2z+D}-\dfrac1P-\dfrac1D, & b<z<a,\\[2ex]
\dfrac{1}{2z+P}+\dfrac{1}{2z-P}+\dfrac{1}{2z+D}+\dfrac{1}{2z-D}, & z>a.
\end{cases}
\end{equation}
The three ranges contribute to $W$, in this order,
\begin{align}
W_1&=\frac1P\ln\frac{P^2}{D(P+2b)},\\
W_2&=-\frac1P\ln\frac{P+2a}{P+2b}-\frac1D\ln\frac{D+2a}{P},\\
W_3&=\frac1P\ln\frac{P+2a}{D}+\frac1D\ln\frac{D+2a}{P}.
\end{align}
The terms in $1/D$ cancel, and the others combine to
\begin{equation}
W=\frac{2}{a+b}\ln\frac{a+b}{a-b}.
\end{equation}
In \eqref{eq:KW} take twice the region $b<a$ and set $b=at$. The $a$ integral is $\int_0^1(1-a^2)(1-a^2t^2)\,da=2(5-t^2)/15$. With $L=\ln[(1+t)/(1-t)]$,
\begin{equation}
K=\frac{\pi}{60}\int_0^1\frac{5-t^2}{1+t}\,L\,dt=\frac{\pi}{60}\int_0^1\Big(\frac{4}{1+t}+1-t\Big)L\,dt .
\end{equation}
The substitution $y=(1-t)/(1+t)$ turns $\int_0^1L\,dt/(1+t)$ into $-\int_0^1\ln y\,dy/(1+y)=\pi^2/12$. The other two integrals are $\int_0^1L\,dt=2\ln2$ and $\int_0^1tL\,dt=1$. Therefore
\begin{equation}
K=\frac{\pi}{180}\,\big(\pi^2+6\ln2-3\big)=0.1925,
\end{equation}
which is finite. With $\kappa=\alpha r_s/\pi$ we obtain
\begin{equation}\label{eq:c}
\Delta g(0)=-c\,r_s+o(r_s),\qquad c=\frac{2\alpha}{5\pi}\,\big(\pi^2+6\ln2-3\big)=0.732.
\end{equation}

\subsection*{Problem 6. Comparison with the complete first order}

(a) Find the on-top values of the interacting gas to first order in the interaction and compare them with those of the RPA. (b) The adiabatic-connection formula for the correlation energy per electron is
\begin{equation}\label{eq:ac}
\varepsilon_c=\frac12\int_0^1d\lambda\int\frac{d^3q}{(2\pi)^3}\,v(q)\,[S_\lambda(q)-S_0(q)].
\end{equation}
Assuming that \eqref{eq:tail} holds uniformly in $\lambda$, compare the contributions from $q>Q$ at large $Q$.

\paragraph{Solution.}
(a) Density vertices and Coulomb vertices conserve spin, so each fermion loop carries a single spin. A diagram for $\chi_{\uparrow\downarrow}$ thus needs at least two loops. With one interaction line there is one such connected diagram, two bubbles joined by that line, and its value is $v\chi_0^2/4$. This is the first-order term of \eqref{eq:chispin}. To first order, the RPA therefore gives the complete $g_{\uparrow\downarrow}$.

For parallel spins, Problem 1 requires $g_{\uparrow\uparrow}(0)=0$ at every coupling, and hence in every order. The first-order diagrams that the RPA omits are the exchange self-energy and vertex insertions in a single loop. They must contribute $+c\,r_s$ to $g_{\uparrow\uparrow}(0)$ and cancel the two-bubble term. To first order we have
\begin{align}
g_{\uparrow\downarrow}(0)&=1-c\,r_s, & g^{\rm RPA}_{\uparrow\downarrow}(0)&=1-c\,r_s,\\
g_{\uparrow\uparrow}(0)&=0, & g^{\rm RPA}_{\uparrow\uparrow}(0)&=-0.732\,r_s,\\
g(0)&=\tfrac12-0.366\,r_s, & g_{\rm RPA}(0)&=\tfrac12-0.732\,r_s.\label{eq:first}
\end{align}
The RPA doubles the first-order reduction of $g(0)$, and the whole excess lies in the parallel-spin channel.

(b) The angular integration reduces \eqref{eq:ac} to $\varepsilon_c=\pi^{-1}\int_0^1d\lambda\int_0^\infty dq\,(S_\lambda-S_0)$. For $Q>2k_F$ we have $S_0=1$, and \eqref{eq:tail} gives
\begin{equation}
\varepsilon_c(q>Q)\simeq-\frac{8n}{3Q^3}\int_0^1\lambda\,g_\lambda(0)\,d\lambda .
\end{equation}
In the RPA, replacing $v$ by $\lambda v$ replaces $\kappa$ by $\lambda\kappa$. The tail \eqref{eq:rpatail} becomes $-8\pi n\lambda/q^4$, so that
\begin{equation}
\varepsilon_c^{\rm RPA}(q>Q)\simeq-\frac{4n}{3Q^3}.
\end{equation}
With $g_\lambda(0)=\tfrac12-\tfrac12c\lambda r_s$ from part (a), the ratio to first order in $r_s$ is
\begin{equation}
\lim_{Q\to\infty}\frac{\varepsilon_c(q>Q)}{\varepsilon_c^{\rm RPA}(q>Q)}=2\int_0^1\lambda\,g_\lambda(0)\,d\lambda=\frac12-\frac{c\,r_s}{3}.
\end{equation}
As $r_s\to0$, the RPA thus makes the large-wave-vector part of the correlation energy too negative by a factor of two, and the first-order term increases this factor.

\subsection*{Problem 7. Sodium}

(a) Show that the spin-averaged $g_{\rm RPA}(0)$ changes sign once as $r_s$ grows, and bracket the density at which it does so. (b) Model the conduction electrons of sodium by the uniform gas at the given $r_s=3.93$. Compute the RPA pair functions of this model at $r=0$, $a_0$, $2a_0$ and $3a_0$, and test them against the conditions of Problem 1.

\paragraph{Solution.}
(a) The derivative of $\kappa z^3f^2/(z^2+\kappa f)$ with respect to $\kappa$ is $z^5f^2/(z^2+\kappa f)^2>0$. By \eqref{eq:dg}, $g_{\rm RPA}(0)$ decreases continuously and strictly with $r_s$, so it has at most one zero. Equation \eqref{eq:KM} reads
\begin{equation}\label{eq:ontop}
g_{\rm RPA}(0)=\frac12-c\,r_s+\frac{72\kappa^2}{\pi}\,M(\kappa).
\end{equation}
Because $M>0$, this is positive for $r_s\le1/(2c)=0.683$. At $r_s=1$, quadrature of \eqref{eq:KMdef} with \eqref{eq:fclosed} gives $M=0.168$ and $g_{\rm RPA}(0)=-0.13$, which is negative. The zero lies between $r_s=0.683$ and $r_s=1$, and $g_{\rm RPA}(0)$ is negative at all lower densities.

(b) At $r_s=3.93$ the density is 26.5~nm$^{-3}$, the Fermi wave number is 9.23~nm$^{-1}$, and $\kappa=0.652$. Quadrature gives $M=0.0829$, so
\begin{equation}
\Delta g(0)=-2.875+0.807=-2.068.
\end{equation}
The rings beyond first order cancel 28\% of the first-order term. For $r>0$ we integrate \eqref{eq:dg} numerically, using the leading term of \eqref{eq:rpatail} for $z>5$, and add the free functions \eqref{eq:g0}:
\begin{center}
\begin{tabular}{cccc}
\hline
$r/a_0$ & $g^{\rm RPA}_{\uparrow\uparrow}$ & $g^{\rm RPA}_{\uparrow\downarrow}$ & $g_{\rm RPA}$\\
\hline
0 & $-2.07$ & $-1.07$ & $-1.57$\\
1 & $-1.16$ & $-0.21$ & $-0.68$\\
2 & $-0.44$ & $0.39$ & $-0.03$\\
3 & $0.10$ & $0.74$ & $0.42$\\
\hline
\end{tabular}
\end{center}
At contact both spin channels are negative. The spin average is still negative at $r=a_0$ and has become positive by $r=3a_0$. The density of other electrons at the position of a given electron, $n\,g_{\rm RPA}(0)$, comes out as $-41.6$~nm$^{-3}$.

The first-order expression for the interacting gas in \eqref{eq:first} cannot serve as a reference here. It turns negative for $r_s>1/c=1.37$ and equals $-0.94$ at this density, in conflict with $g\ge0$. Positivity itself supplies a bound: the RPA on-top value is too low by at least $1.57$.

The tail coefficient in \eqref{eq:rpatail} is $8\pi n=0.0988$ in atomic units, and at $q=4k_F$ the integral \eqref{eq:dS} is $1.016$ times the leading term $-8\pi n/q^4$. This tail gives $g_{\rm RPA}$ the slope $+1/a_0$ at contact, whereas the cusp condition applied to the RPA on-top value would demand $-1.57/a_0$. In the uniform-gas model of sodium the RPA therefore violates positivity in both spin channels, the Pauli condition $g_{\uparrow\uparrow}(0)=0$, and the cusp condition $g'(0)=g(0)$.